# Thickness of one complete GaAs layer on three crystal faces: test program

```python
# Result under test: one complete crystal layer of zinc-blende GaAs has thickness
#   a/2 on (001), a/sqrt(3) on (111), a/(2 sqrt(2)) on (110),
# i.e. 2.83, 3.26 and 2.00 angstrom for the room-temperature lattice constant a.
# A complete layer is the least addition that restores the same surface, shifted
# by a translation that maps Ga onto Ga and As onto As.
# Atom positions are integers in units of a/4, so the geometry is exact.
# Further symbols: N = Ga atoms per area in one layer, F = impingement flux,
# s = reaction probability, theta = fraction of Ga sites filled in one pulse.
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

a = 5.653                       # angstrom, measured input at room temperature
faces = {"(001)": (0, 0, 1), "(111)": (1, 1, 1), "(110)": (1, 1, 0)}
formula = {"(001)": a / 2, "(111)": a / np.sqrt(3), "(110)": a / (2 * np.sqrt(2))}
density_formula = {"(001)": 2 / a**2, "(111)": 4 / (np.sqrt(3) * a**2),
                   "(110)": np.sqrt(2) / a**2}
claimed = {"(001)": 2.83, "(111)": 3.26, "(110)": 2.00}

# The crystal: four Ga and four As atoms in the cubic cell of side 4
ga_cell = [(0, 0, 0), (0, 2, 2), (2, 0, 2), (2, 2, 0)]
as_cell = [(x + 1, y + 1, z + 1) for x, y, z in ga_cell]


def maps_crystal_onto_itself(t):
    def moved(cell):
        return {tuple((p + q) % 4 for p, q in zip(atom, t)) for atom in cell}
    return moved(ga_cell) == set(ga_cell) and moved(as_cell) == set(as_cell)


translations = np.array([t for t in itertools.product(range(-4, 5), repeat=3)
                         if maps_crystal_onto_itself(t)])
assert all(t.sum() % 4 == 0 and np.all(t % 2 == 0) for t in translations)
assert not maps_crystal_onto_itself((1, 1, 1))

# A large block of atoms for explicit counting
cells = 4 * np.array(list(itertools.product(range(-17, 17), repeat=3)))
ga_atoms = np.concatenate([cells + np.array(p) for p in ga_cell])
as_atoms = np.concatenate([cells + np.array(p) for p in as_cell])
radius = 60.0                   # counting cylinder, in units of a/4

print(f"lattice constant a = {a:.3f} angstrom")
layer, density = {}, {}
for name, h in faces.items():
    h = np.array(h)
    length = np.sqrt(h @ h)
    rises = translations @ h
    step = rises[rises > 0].min()
    d = step / length * a / 4
    layer[name] = d
    assert abs(d - formula[name]) < 1e-12
    assert abs(round(d, 2) - claimed[name]) < 1e-9

    # Smallest surface mesh, from translations lying in the face
    flat = translations[rises == 0]
    areas = np.array([np.linalg.norm(np.cross(u, v))
                      for u, v in itertools.combinations(flat, 2)])
    mesh = areas[areas > 1e-9].min() * (a / 4)**2
    density[name] = 1 / mesh
    assert abs(density[name] - density_formula[name]) < 1e-12
    assert abs(density[name] * a**3 / 4 - d) < 1e-12

    # Explicit count of both species; 2 % allows for the rim of the cylinder
    for atoms in (ga_atoms, as_atoms):
        rise = atoms @ h
        off_axis = np.sum(atoms**2, axis=1) - (rise / length)**2
        count = np.sum((rise > 0) & (rise <= step) & (off_axis < radius**2))
        counted = count / (np.pi * (radius * a / 4)**2)
        assert abs(counted / density[name] - 1) < 0.02

    # Heights of As planes above a Ga plane, and the bonds of one Ga atom
    as_heights = np.unique(as_atoms @ h)
    gap_up = as_heights[as_heights >= 0].min() / length * a / 4
    gap_rest = d - gap_up
    near = as_atoms[np.sum(as_atoms**2, axis=1) == 3]
    assert len(near) == 4
    side = near @ h
    bonds = (np.sum(side > 0), np.sum(side == 0), np.sum(side < 0))
    if name == "(001)":
        assert abs(gap_up - a / 4) < 1e-12 and bonds == (2, 0, 2)
    elif name == "(111)":
        assert abs(gap_up - np.sqrt(3) * a / 4) < 1e-12
        assert abs(gap_rest - a / (4 * np.sqrt(3))) < 1e-12
        assert bonds == (1, 0, 3)
    else:
        assert gap_up == 0 and bonds == (1, 2, 1)
    print(f"{name} layer thickness = {d:.4f} angstrom")
    print(f"{name} Ga atoms per layer = {density[name] * 1e16:.3e} per cm2")
    print(f"{name} height of next As plane above Ga plane = {gap_up:.3f} angstrom")
    print(f"{name} from that As plane to next Ga plane = {gap_rest:.3f} angstrom")
    print(f"{name} Ga bonds above/in/below plane = {bonds[0]}/{bonds[1]}/{bonds[2]}")

# Range of a in which all three rounded figures hold together
low = max((claimed[n] - 0.005) * a / layer[n] for n in faces)
high = min((claimed[n] + 0.005) * a / layer[n] for n in faces)
assert low < a < high
print(f"all three figures hold for a from {low:.4f} to {high:.4f} angstrom")

# Worked example: round process parameters
cycles, cycle_time, target = 100, 8.0, 50.0      # number, s, nm
print(f"example: {cycles} cycles of {cycle_time:.0f} s; target film {target:.0f} nm")
for name, d in layer.items():
    film = cycles * d / 10
    rate = d / 10 * 3600 / cycle_time
    needed = round(target / (d / 10))
    print(f"{name} film = {film:.2f} nm, rate = {rate:.1f} nm/h")
    print(f"{name} cycles nearest to target = {needed}, film = {needed * d / 10:.2f} nm")

# Neglected effect 1: an incomplete Ga pulse on (001), with the gas taken to be at
# the growth temperature. The growth per cycle assumes that every pulse starts with
# all N sites open and that arsenic completes a pair for each Ga atom added;
# vacancies that block sites above them can lower it much further
pressure_torr, T_growth, s = 1e-4, 773.0, 0.1
mass_u = 69.723 + 3 * (12.011 + 3 * 1.008)       # trimethylgallium
mass = mass_u * const.atomic_mass
kT = const.k * T_growth
pressure = pressure_torr * const.torr
flux = pressure / np.sqrt(2 * np.pi * mass * kT)
# Independent road: average the normal velocity over the Maxwell distribution
speed = np.sqrt(kT / mass)
mean = quad(lambda x: x * np.exp(-x**2 / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
assert abs(pressure / kT * speed * mean / flux - 1) < 1e-8
sites = density["(001)"] * 1e20                  # per m2
print(f"precursor pressure = {pressure_torr:.0e} Torr, T = {T_growth:.0f} K")
print(f"precursor mass = {mass_u:.1f} u, reaction probability = {s:.1f}")
print(f"impingement flux = {flux * 1e-4:.3e} per cm2 per s")
print(f"site-filling time N/(sF) = {sites / (s * flux):.3f} s")
for pulse in (1.0, 2.0, 4.0):
    theta = 1 - np.exp(-s * flux * pulse / sites)
    run = solve_ivp(lambda t, y: s * flux * (1 - y) / sites, (0, pulse), [0.0],
                    rtol=1e-9, atol=1e-11)
    assert abs(run.y[0, -1] - theta) < 1e-7
    print(f"(001) pulse {pulse:.0f} s: filled fraction = {theta:.4f}, "
          f"growth per cycle = {theta * layer['(001)']:.3f} angstrom")

# Neglected effect 2: thermal expansion (rough coefficient)
alpha, T_room = 6e-6, 300.0
stretch = 1 + alpha * (T_growth - T_room)
print(f"expansion coefficient (rough) = {alpha:.0e} per K, from {T_room:.0f} K")
print(f"thermal expansion at growth temperature = {100 * (stretch - 1):.2f} percent")
for name, d in layer.items():
    print(f"{name} layer thickness at growth temperature = {d * stretch:.3f} angstrom")
assert round(layer["(111)"] * stretch, 2) > claimed["(111)"]

# Neglected effect 3: miscut; added cross-section divided by sloping length.
# Continuum estimate with the steps fixed in place: filling at the step edges can
# change the thickness by a few percent at 2 degrees, in either direction
tilt = np.radians(2.0)
d = layer["(001)"]
terrace = d / np.tan(tilt)
along_normal = terrace * d / np.hypot(terrace, d)
assert abs(along_normal - d * np.cos(tilt)) < 1e-12
print(f"miscut = {np.degrees(tilt):.0f} degrees, terrace width = {terrace / 10:.2f} nm")
print(f"continuum thickness loss from miscut, steps fixed in place = {100 * (1 - along_normal / d):.3f} percent")

print("done: every assertion held")
```

It prints:

```
lattice constant a = 5.653 angstrom
(001) layer thickness = 2.8265 angstrom
(001) Ga atoms per layer = 6.259e+14 per cm2
(001) height of next As plane above Ga plane = 1.413 angstrom
(001) from that As plane to next Ga plane = 1.413 angstrom
(001) Ga bonds above/in/below plane = 2/0/2
(111) layer thickness = 3.2638 angstrom
(111) Ga atoms per layer = 7.227e+14 per cm2
(111) height of next As plane above Ga plane = 2.448 angstrom
(111) from that As plane to next Ga plane = 0.816 angstrom
(111) Ga bonds above/in/below plane = 1/0/3
(110) layer thickness = 1.9986 angstrom
(110) Ga atoms per layer = 4.425e+14 per cm2
(110) height of next As plane above Ga plane = 0.000 angstrom
(110) from that As plane to next Ga plane = 1.999 angstrom
(110) Ga bonds above/in/below plane = 1/2/1
all three figures hold for a from 5.6500 to 5.6551 angstrom
example: 100 cycles of 8 s; target film 50 nm
(001) film = 28.26 nm, rate = 127.2 nm/h
(001) cycles nearest to target = 177, film = 50.03 nm
(111) film = 32.64 nm, rate = 146.9 nm/h
(111) cycles nearest to target = 153, film = 49.94 nm
(110) film = 19.99 nm, rate = 89.9 nm/h
(110) cycles nearest to target = 250, film = 49.97 nm
precursor pressure = 1e-04 Torr, T = 773 K
precursor mass = 114.8 u, reaction probability = 0.1
impingement flux = 1.179e+16 per cm2 per s
site-filling time N/(sF) = 0.531 s
(001) pulse 1 s: filled fraction = 0.8480, growth per cycle = 2.397 angstrom
(001) pulse 2 s: filled fraction = 0.9769, growth per cycle = 2.761 angstrom
(001) pulse 4 s: filled fraction = 0.9995, growth per cycle = 2.825 angstrom
expansion coefficient (rough) = 6e-06 per K, from 300 K
thermal expansion at growth temperature = 0.28 percent
(001) layer thickness at growth temperature = 2.835 angstrom
(111) layer thickness at growth temperature = 3.273 angstrom
(110) layer thickness at growth temperature = 2.004 angstrom
miscut = 2 degrees, terrace width = 8.09 nm
continuum thickness loss from miscut, steps fixed in place = 0.061 percent
done: every assertion held
```
